# Transconductance of a Ballistic Nanowire Transistor in the Quantum-Capacitance Limit: a program that tests the result

```python
"""Ballistic nanowire transistor, one spin-degenerate subband, T = 0.
Result under test: in saturation gm = (2 q^2/h) * C/(C + CQ), which tends
to 2 q^2/h when C >> CQ.
C  : gate-to-subband capacitance per length
CQ : q^2/(pi hbar v), quantum capacitance of the source-injected stream
v  : velocity at the source Fermi level
depth : source Fermi level minus barrier top (eV)
VG : gate overdrive; VG = 0 puts the barrier top at the source Fermi level
Energies are in eV; lengths, wave numbers and capacitances are in SI units.
"""
import numpy as np
from scipy.constants import e as q, h, hbar, m_e, k as kB, epsilon_0, pi
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, j0, j1, jn_zeros

# Rough typical inputs for an InAs wire with a hafnium-oxide insulator
R, t_ox, L_gate = 5e-9, 3e-9, 30e-9
mass_bulk, gap_bulk = 0.023 * m_e, 0.35
kappa_s, kappa_ox = 15.0, 18.0
VG0, VD0 = 0.10, 0.30
mean_free_path, R_source, drain_filling = 150e-9, 1000.0, 0.10
g0 = 2 * q**2 / h
zero0, zero1 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def two_band(k, zero):
    """Energy from the bulk band edge (eV) and velocity (m/s)."""
    gamma = hbar**2 * (k**2 + (zero / R)**2) / (2 * mass_bulk * q)
    root = np.sqrt(1 + 4 * gamma / gap_bulk)
    return gap_bulk / 2 * (root - 1), hbar * k / (mass_bulk * root)


E1, E2 = two_band(0.0, zero0)[0], two_band(0.0, zero1)[0]
spacing = E2 - E1
mass = mass_bulk * (1 + 2 * E1 / gap_bulk)


def parabolic(k):
    return hbar**2 * k**2 / (2 * mass * q), hbar * k / mass


def nonparabolic(k):
    energy, velocity = two_band(k, zero0)
    return energy - E1, velocity


def next_band(k):
    energy, velocity = two_band(k, zero1)
    return energy - E2, velocity


# Subband mass from the curvature, velocity from the slope of the dispersion
dk = 1e7
curvature = 2 * nonparabolic(dk)[0] * q / dk**2
assert close(hbar**2 / curvature, mass, 1e-3)
k_test = 4e8
slope = (nonparabolic(k_test + 1e5)[0] - nonparabolic(k_test - 1e5)[0]) / 2e5
assert close(slope * q / hbar, nonparabolic(k_test)[1], 1e-6)

# Capacitance from the enclosed charge fraction of the lowest radial state


def enclosed(x):
    return x**2 * (j0(zero0 * x)**2 + j1(zero0 * x)**2) / j1(zero0)**2


s_shape = quad(lambda x: enclosed(x)**2 / x, 0, 1)[0]
C_ox = 2 * pi * kappa_ox * epsilon_0 / np.log(1 + t_ox / R)
C_in = 2 * pi * kappa_s * epsilon_0 / s_shape
C = 1 / (1 / C_ox + 1 / C_in)


def poisson_capacitance(cells=1600):
    """Finite-volume radial Poisson solution, gate at zero potential."""
    dr = (R + t_ox) / cells
    r = (np.arange(cells) + 0.5) * dr
    eps = np.where(r < R, kappa_s, kappa_ox) * epsilon_0
    weight = np.where(r < R, j0(zero0 * r / R)**2 * r, 0.0)
    weight /= weight.sum()
    face = np.arange(1, cells) * dr
    eps_face = 2 * eps[1:] * eps[:-1] / (eps[1:] + eps[:-1])
    link = 2 * pi * face * eps_face / dr
    diagonal = np.zeros(cells)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 2 * pi * (R + t_ox) * eps[-1] / (dr / 2)
    bands = np.zeros((3, cells))
    bands[0, 1:], bands[1], bands[2, :-1] = -link, diagonal, -link
    potential = solve_banded((1, 1), bands, weight)
    return 1 / np.dot(weight, potential)


assert close(poisson_capacitance(), C, 1e-3)

# Zero-temperature device built from states and velocities
nodes, weights = np.polynomial.legendre.leggauss(40)


def stream(depth, band):
    """Density (1/m) and current (A) of one filled stream."""
    if depth <= 0:
        return 0.0, 0.0
    kF = brentq(lambda k: band(k)[0] - depth, 0, 5e9, xtol=1e-3, rtol=1e-14)
    k = kF * (nodes + 1) / 2
    return kF / pi, q / pi * np.dot(weights, band(k)[1]) * kF / 2


def device(VG, VD=VD0, cap=C, band=parabolic):
    """Self-consistent depth (eV), density (1/m), current (A)."""
    def balance(depth):
        n = stream(depth, band)[0] + stream(depth - VD, band)[0]
        return depth + q * n / cap - VG
    depth = brentq(balance, 0, VG, xtol=1e-16, rtol=1e-14)
    nS, IS = stream(depth, band)
    nD, ID = stream(depth - VD, band)
    return depth, nS + nD, IS - ID


def gm_numeric(VG, step=1e-5, **options):
    up, down = device(VG + step, **options), device(VG - step, **options)
    return (up[2] - down[2]) / (2 * step)


def critical_energy(cap):
    return q**3 * mass / (2 * pi**2 * hbar**2 * cap**2)


def gm_formula(VG, cap=C):
    ec = critical_energy(cap)
    return g0 * (1 - np.sqrt(ec / (ec + VG)))


depth, density, current = device(VG0)
ec = critical_energy(C)
v_F = np.sqrt(2 * depth * q / mass)
CQ = q**2 / (pi * hbar * v_F)
gm = gm_formula(VG0)

# Explicit count of states in a long periodic wire
for band in (parabolic, nonparabolic):
    length = 1e-4
    k_states = 2 * pi / length * np.arange(1, 40000)
    energy, velocity = band(k_states)
    filled = energy < depth
    assert close(2 * filled.sum() / length, stream(depth, band)[0], 1e-3)
    # one state more or less at the Fermi level limits the agreement
    assert close(2 * q * velocity[filled].sum() / length, g0 * depth, 1e-3)
    assert close(stream(depth, band)[1], g0 * depth, 1e-9)

# Quantum capacitance from the change of density with depth
d = 1e-6
n_slope = (stream(depth + d, parabolic)[0]
           - stream(depth - d, parabolic)[0]) / (2 * d)
assert close(q * n_slope, CQ, 1e-6)
n_eq = [2 * stream(depth + s, parabolic)[0] for s in (-d, d)]
assert close(q * (n_eq[1] - n_eq[0]) / (2 * d), 2 * CQ, 1e-6)

# Transconductance and current: self-consistent solution against formulas
for VG in (0.02, 0.05, 0.10, 0.15):
    assert close(gm_numeric(VG), gm_formula(VG), 1e-5)
    I_formula = g0 * (np.sqrt(ec + VG) - np.sqrt(ec))**2
    assert close(device(VG)[2], I_formula, 1e-8)
assert close(gm_numeric(VG0), g0 * C / (C + CQ), 1e-5)

# General capacitance-divider law for the non-parabolic band
depth_np = device(VG0, band=nonparabolic)[0]
kF_np = pi * stream(depth_np, nonparabolic)[0]
CQ_np = q**2 / (pi * hbar * nonparabolic(kF_np)[1])
gm_np = gm_numeric(VG0, band=nonparabolic)
assert close(gm_np, g0 * C / (C + CQ_np), 1e-5)

# Limits: large C, threshold at fixed C, and loss of saturation
for band in (parabolic, nonparabolic):
    assert close(gm_numeric(VG0, cap=1000 * C, band=band), g0, 1e-3)
V_small = 1e-3 * ec
assert close(device(V_small)[2], g0 * V_small**2 / (4 * ec), 2e-3)
assert gm_numeric(V_small, step=1e-2 * V_small) < 1e-2 * g0
assert close(gm_numeric(VG0, VD=1.05 * depth), gm, 1e-5)
gm_linear = gm_numeric(VG0, VD=0.02)
assert abs(gm_linear) < 1e-6 * g0

# Finite temperature
k_grid = np.linspace(0, 2e9, 4001)


def thermal_device(VG, T, bands):
    """bands: list of (orbital degeneracy, offset in eV, dispersion)."""
    kT = kB * T / q
    tables = [(g, off, *band(k_grid)) for g, off, band in bands]

    def totals(depth):
        n = I = 0.0
        for g, off, energy, velocity in tables:
            fS = expit((depth - off - energy) / kT)
            fD = expit((depth - off - energy - VD0) / kT)
            n += g * np.trapezoid(fS + fD, k_grid) / pi if hasattr(
                np, "trapezoid") else g * np.trapz(fS + fD, k_grid) / pi
            flow = velocity * (fS - fD)
            I += g * q / pi * np.sum((flow[1:] + flow[:-1]) / 2
                                     * np.diff(k_grid))
        return n, I
    depth = brentq(lambda x: x + q * totals(x)[0] / C - VG, -1, 1, xtol=1e-14)
    return depth, totals(depth)[1]


def gm_thermal(T, bands, step=1e-3):
    up = thermal_device(VG0 + step, T, bands)[1]
    down = thermal_device(VG0 - step, T, bands)[1]
    return (up - down) / (2 * step)


single = [(1, 0.0, parabolic)]
double = single + [(2, spacing, next_band)]
assert close(gm_thermal(10.0, single), gm, 2e-3)
depth_300, I_300 = thermal_device(VG0, 300.0, single)
kT300 = kB * 300 / q
I_log = g0 * kT300 * (np.logaddexp(0, depth_300 / kT300)
                      - np.logaddexp(0, (depth_300 - VD0) / kT300))
assert close(I_300, I_log, 1e-4)
gm_300, gm_300_two = gm_thermal(300.0, single), gm_thermal(300.0, double)

# Source and drain control of the barrier: one-dimensional screening estimate
screening = np.sqrt(pi * R**2 * kappa_s * epsilon_0 / C)
contact_share = 1 / np.cosh(L_gate / (2 * screening))
points = 1199
dx = L_gate / (points + 1)
tri = np.ones((3, points))
tri[1] = -2 - (dx / screening)**2
profile = solve_banded((1, 1), tri, -np.full(points, (dx / screening)**2))
assert close(1 - profile[points // 2], contact_share, 1e-3)

# Tunnelling below a flat barrier, as an equivalent energy window (eV):
# a WKB exponential without its prefactor, so only a rough estimate
tunnel_window = hbar**2 / (4 * mass * L_gate**2 * q)
integral = quad(lambda x: np.exp(-2 * L_gate * np.sqrt(2 * mass * q * x)
                                 / hbar), 0, 0.1, points=[1e-4, 1e-3, 1e-2],
                limit=200)[0]
assert close(integral, tunnel_window, 1e-3)

# Source resistance: implicit bias against the feedback formula


def current_with_resistance(VG):
    return brentq(lambda I: device(VG - I * R_source)[2] - I,
                  0, 0.9 * VG / R_source, xtol=1e-18, rtol=1e-13)


I_res = current_with_resistance(VG0)
gm_res = (current_with_resistance(VG0 + 1e-4)
          - current_with_resistance(VG0 - 1e-4)) / 2e-4
gm_inner = gm_formula(VG0 - I_res * R_source)
assert close(gm_res, gm_inner / (1 + gm_inner * R_source), 1e-4)

transmission = mean_free_path / (mean_free_path + L_gate)
field_ox = q * density / (2 * pi * R * kappa_ox * epsilon_0)
gap_wire = gap_bulk + E1
drain_energy = VD0 + drain_filling
band_margin = depth + gap_wire - drain_energy
assert depth < VD0 and depth < spacing
assert band_margin > 0 and drain_energy < gap_wire

uS, pFcm = 1e6, 1e10
print(f"limit 2q^2/h = {g0*uS:.3f} uS")
print(f"wire radius = {R*1e9:.1f} nm, oxide = {t_ox*1e9:.1f} nm")
print(f"gate length = {L_gate*1e9:.0f} nm")
print(f"bulk mass = {mass_bulk/m_e:.3f} m_e, bulk gap = {gap_bulk:.2f} eV")
print(f"relative permittivity: wire {kappa_s:.0f}, oxide {kappa_ox:.0f}")
print(f"gate overdrive = {VG0:.2f} V, drain bias = {VD0:.2f} V")
print(f"Bessel zeros = {zero0:.4f}, {zero1:.4f}")
print(f"first subband above bulk edge = {E1:.4f} eV")
print(f"next subband above first = {spacing:.4f} eV")
print(f"subband mass = {mass/m_e:.4f} m_e")
print(f"charge shape integral s = {s_shape:.4f}")
print(f"oxide capacitance = {C_ox*pFcm:.2f} pF/cm")
print(f"inner capacitance = {C_in*pFcm:.2f} pF/cm")
print(f"total capacitance C = {C*pFcm:.2f} pF/cm")
print(f"critical energy = {ec*1e3:.4f} meV")
print(f"depth of barrier top = {depth*1e3:.2f} meV")
print(f"charge term q n/C = {(VG0-depth)*1e3:.2f} mV")
print(f"electron density = {density*1e-2:.3e} 1/cm")
print(f"Fermi velocity = {v_F*1e2:.3e} cm/s")
print(f"quantum capacitance CQ = {CQ*pFcm:.3f} pF/cm")
print(f"ratio CQ/C = {CQ/C:.4f}")
print(f"drain current = {current*1e6:.3f} uA")
print(f"gm = {gm*uS:.2f} uS, share of limit = {gm/g0:.4f}")
for VG in (0.02, 0.05, 0.10, 0.15):
    print(f"overdrive {VG:.2f} V: gm = {gm_numeric(VG)*uS:.2f} uS")
for factor in (0.1, 1, 10, 100):
    g = gm_numeric(VG0, cap=factor * C)
    print(f"capacitance {factor:g} C: gm = {g*uS:.2f} uS")
print(f"overdrive for 95% of limit (single parabolic band only) = {399*ec*1e3:.1f} mV")
print(f"gm at drain bias 0.02 V = {abs(gm_linear)*uS:.4f} uS")
print(f"non-parabolic band: gm = {gm_np*uS:.2f} uS")
print(f"300 K, one parabolic subband: gm = {gm_300*uS:.2f} uS")
print(f"300 K, parabolic subband plus non-parabolic doublet: gm = {gm_300_two*uS:.2f} uS")
print(f"screening length = {screening*1e9:.2f} nm")
print(f"source+drain share of control at mid-gate = {contact_share:.4f}")
print(f"rough WKB tunnel window, flat barrier = {tunnel_window*1e3:.3f} meV")
print(f"tunnel window / depth = {tunnel_window/depth:.4f}")
print(f"mean free path = {mean_free_path*1e9:.0f} nm")
print(f"transmission over full gate length = {transmission:.3f}")
print(f"source resistance = {R_source:.0f} ohm: gm = {gm_res*uS:.2f} uS")
print(f"oxide field from channel charge = {field_ox*1e-8:.4f} MV/cm")
print(f"wire gap, hole confinement left out = {gap_wire:.3f} eV")
print(f"drain filling = {drain_filling:.2f} eV")
print(f"largest kinetic energy in drain = {drain_energy:.2f} eV")
print(f"margin against band-to-band tunnelling = {band_margin:.3f} eV")
print("all tests passed")
```

It prints:

```
limit 2q^2/h = 77.481 uS
wire radius = 5.0 nm, oxide = 3.0 nm
gate length = 30 nm
bulk mass = 0.023 m_e, bulk gap = 0.35 eV
relative permittivity: wire 15, oxide 18
gate overdrive = 0.10 V, drain bias = 0.30 V
Bessel zeros = 2.4048, 3.8317
first subband above bulk edge = 0.2309 eV
next subband above first = 0.2033 eV
subband mass = 0.0533 m_e
charge shape integral s = 0.6814
oxide capacitance = 21.31 pF/cm
inner capacitance = 12.25 pF/cm
total capacitance C = 7.78 pF/cm
critical energy = 1.5054 meV
depth of barrier top = 78.29 meV
charge term q n/C = 21.71 mV
electron density = 1.054e+06 1/cm
Fermi velocity = 7.185e+07 cm/s
quantum capacitance CQ = 1.078 pF/cm
ratio CQ/C = 0.1387
drain current = 6.066 uA
gm = 68.05 uS, share of limit = 0.8782
overdrive 0.02 V: gm = 56.98 uS
overdrive 0.05 V: gm = 64.23 uS
overdrive 0.10 V: gm = 68.05 uS
overdrive 0.15 V: gm = 69.76 uS
capacitance 0.1 C: gm = 17.42 uS
capacitance 1 C: gm = 68.05 uS
capacitance 10 C: gm = 76.53 uS
capacitance 100 C: gm = 77.39 uS
overdrive for 95% of limit (single parabolic band only) = 600.7 mV
gm at drain bias 0.02 V = 0.0000 uS
non-parabolic band: gm = 66.87 uS
300 K, one parabolic subband: gm = 64.23 uS
300 K, parabolic subband plus non-parabolic doublet: gm = 64.81 uS
screening length = 3.66 nm
source+drain share of control at mid-gate = 0.0333
rough WKB tunnel window, flat barrier = 0.397 meV
tunnel window / depth = 0.0051
mean free path = 150 nm
transmission over full gate length = 0.833
source resistance = 1000 ohm: gm = 63.47 uS
oxide field from channel charge = 0.0337 MV/cm
wire gap, hole confinement left out = 0.581 eV
drain filling = 0.10 eV
largest kinetic energy in drain = 0.40 eV
margin against band-to-band tunnelling = 0.259 eV
all tests passed
```
